**Coulomb-modified absorption edge of a three-dimensional direct gap**

The program tests the contact spectral density $s(x)$, where $x$ is the photon energy measured from the gap in exciton Rydbergs $R$, and $a$ is the exciton Bohr radius. Attraction replaces $\sqrt{x}$ by lines of weight $4\pi/n^3$ at $x=-1/n^2$ and a continuum $2\pi/(1-e^{-2\pi/\sqrt{x}})$. It asserts agreement with diagonalization in a large sphere, with and without attraction, and with outward integration of the radial equation. Further assertions cover the 1s contact density built from free-pair waves, the optical prefactor from a driven two-level system, and the free-pair density from a count of k points. The phonon width, the loss of the last screened bound state and the longitudinal-transverse splitting are also tested. For rough gallium arsenide parameters the output gives $R=3.97$ meV, $a=14.5$ nm and an absorption of about $8.8\times10^3$ cm$^{-1}$ at the gap, where free pairs give zero. It also sizes the effects of temperature, electric field, free carriers, valence anisotropy and lattice screening.

## Numerical verification

```python
"""
Result under test: absorption onset of a 3D direct allowed gap with an
electron-hole Coulomb attraction (two-band effective-mass model).
a = exciton Bohr radius, R = exciton Rydberg, x = (photon energy - gap)/R.
Contact spectral density S = sum |phi(0)|^2 delta(E - E_state)
                           = s(x) / (4 pi^2 a^3 R), where
  free pairs : s = sqrt(x), x > 0
  attraction : s = sum_n (4 pi/n^3) delta(x + 1/n^2)
                   + 2 pi/(1 - exp(-2 pi/sqrt(x))) for x > 0.
Radial equation in units a, R: -u'' - (2/r) u = x u, with phi = u/(r sqrt(4 pi)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import sici

pi = np.pi
hbar, e, m0, eps0, kB, c = (const.hbar, const.e, const.m_e,
                            const.epsilon_0, const.k, const.c)
meV = 1e-3 * e


def continuum(x):
    return -2 * pi / np.expm1(-2 * pi / np.sqrt(np.maximum(x, 1e-12)))


def gauss(x, sigma):
    return np.exp(-0.5 * (x / sigma) ** 2) / (sigma * np.sqrt(2 * pi))


def smeared(x, sigma, attraction=True):
    """Formula for s(x), convolved with a normalized Gaussian."""
    x = np.atleast_1d(np.asarray(x, float))
    grid = np.linspace(0, max(x.max() + 8 * sigma, 1.0), 4001)
    density = continuum(grid) if attraction else np.sqrt(grid)
    out = trapezoid(density * gauss(x[:, None] - grid, sigma), grid, axis=1)
    if attraction:
        n = np.arange(1, 401)
        out += (4 * pi / n**3 * gauss(x[:, None] + 1 / n**2, sigma)).sum(axis=1)
    return out


# ---- Diagonalization in a large sphere, attraction on (1) or off (0) ----
def sphere_states(g, radius=80.0, h=0.04, top=6.0):
    r = h * np.arange(1, int(round(radius / h)))
    E, U = eigh_tridiagonal(2 / h**2 - 2 * g / r, -np.ones(len(r) - 1) / h**2,
                            select='v', select_range=(-3.0, top))
    # Power series of u at the origin converts u(h) into u'(0).
    slope = U[0] / np.sqrt(h) / (h * (1 - g * h + (2 * g * g - E) * h * h / 6))
    return E, pi * slope**2


E_box, w_box = sphere_states(1)
E_free, w_free = sphere_states(0)
n_low = np.arange(1, 5)
assert np.allclose(E_box[:4], -1 / n_low**2, rtol=5e-3)
assert np.allclose(w_box[:4], 4 * pi / n_low**3, rtol=1e-2)
sig = 0.15
xs = np.linspace(-1.6, 4, 225)
box_spec = (w_box * gauss(xs[:, None] - E_box, sig)).sum(axis=1)
free_spec = (w_free * gauss(xs[:, None] - E_free, sig)).sum(axis=1)
difference = np.abs(box_spec - smeared(xs, sig))
assert difference.max() < 0.01 * box_spec.max()
assert difference[xs > -0.1].max() < 0.06
assert np.abs(free_spec - smeared(xs, sig, False)).max() < 0.02
edge_box = (w_box * gauss(E_box, sig)).sum()
edge_free = (w_free * gauss(E_free, sig)).sum()
assert abs(edge_box / (2 * pi) - 1) < 0.05


# ---- Continuum by outward integration and matching to the WKB wave ----
def integrated_density(k):
    end = max(40.0, 60 / k)
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -(k * k + 2 / r) * y[0]], (r0, end),
                    [r0 - r0**2, 1 - 2 * r0], method='DOP853',
                    rtol=1e-9, atol=1e-12)
    u, du = sol.y[:, -1]
    p = np.sqrt(k * k + 2 / end)
    dp = -1 / (end**2 * p)
    return 1 / (p * u * u + (du + dp * u / (2 * p)) ** 2 / p)


for k in (0.15, 0.5, 1.0, 2.0, 4.0):
    assert abs(integrated_density(k) / continuum(k * k) - 1) < 1e-3
edge_ode = integrated_density(0.15)
assert abs(edge_ode / (2 * pi) - 1) < 1e-3
excess_ode = integrated_density(10.0) - 10.0
assert abs(excess_ode - (pi + pi**2 / 30)) < 5e-3


# ---- The 1s contact density from mixing free-pair spherical waves ----
def mixed_contact(N, radius=25.0):
    n = np.arange(1, N + 1)
    k = n * pi / radius
    m = np.arange(1, 2 * N + 1) * pi
    cin = np.concatenate([[0.0], np.euler_gamma + np.log(m) - sici(m)[1]])
    H = np.diag(k**2) - 2 / radius * (cin[n[:, None] + n]
                                      - cin[np.abs(n[:, None] - n)])
    vec = eigh(H, subset_by_index=[0, 0])[1][:, 0]
    return (vec @ k) ** 2 / (2 * pi * radius)


# The cusp gives an error proportional to 1/N, removed by extrapolation.
contact = 2 * mixed_contact(600) - mixed_contact(300)
assert abs(contact * pi - 1) < 5e-3


# ---- Optical prefactor, tested on a driven two-level system ----
def eps2_factor(p2, omega, q=e, m=m0, vac=eps0):
    """eps2 = factor * S for one spin; p2 = squared momentum element."""
    return pi * q**2 * p2 / (vac * m**2 * omega**2)


w0, q_t, m_t, p_t, vac_t = 1.3, 0.7, 1.7, 0.9, 0.6


def vector_potential(t):
    return 1e-3 * np.exp(-t * t / 18) * np.cos(1.1 * t)


def two_level(t, y):
    v = q_t / m_t * p_t * vector_potential(t)
    return [-1j * v * y[1], -1j * (v * y[0] + w0 * y[1])]


run = solve_ivp(two_level, (-30, 30), np.array([1, 0], complex),
                method='DOP853', rtol=1e-10, atol=1e-14, max_step=0.5)
absorbed = w0 * abs(run.y[1, -1]) ** 2
t = np.linspace(-30, 30, 60001)
field = -np.gradient(vector_potential(t), t)
field_w = abs(trapezoid(field * np.exp(1j * w0 * t), t)) ** 2
predicted = w0 * vac_t * eps2_factor(p_t**2, w0, q_t, m_t, vac_t) * field_w / pi
assert abs(absorbed / predicted - 1) < 1e-3

# ---- Share of the p-like valence strength carried by J = 3/2 ----
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * levi[i], pauli[i] / 2) for i in range(3))
so_val, so_vec = np.linalg.eigh(LS)
share = (np.abs(so_vec[4, so_val > 0]) ** 2).sum()
assert abs(share - 2 / 3) < 1e-12

# ---- GaAs example: rough typical low-temperature parameters ----
gap_eV, me, g1, g2, g3 = 1.52, 0.067, 7.0, 2.1, 2.9
eps_s, eps_inf, index, kane_eV, lo_meV = 12.5, 10.6, 3.6, 25.0, 36.0
mh = 1 / g1
mu = 1 / (1 / me + 1 / mh)


def rydberg(mass, eps):
    return mass * m0 * e**4 / (2 * (4 * pi * eps0 * eps * hbar) ** 2)


a = 4 * pi * eps0 * eps_s * hbar**2 / (mu * m0 * e**2)
Ry = rydberg(mu, eps_s)
Ry_meV = Ry / meV
p2 = share * m0 * kane_eV * e / 2
gap = gap_eV * e

# Free-pair density in SI units, against an explicit count of k points.
L = 30 * a
idx = np.arange(-21, 22)
n2 = idx[:, None, None]**2 + idx[None, :, None]**2 + idx[None, None, :]**2
pair_E = hbar**2 * (2 * pi / L) ** 2 * n2 / (2 * mu * m0)
count = (pair_E < 16 * Ry).sum() / L**3
assert abs(count / (2 / 3 * 16**1.5 / (4 * pi**2 * a**3)) - 1) < 0.01


def alpha_scale(E):
    """Absorption in 1/cm for s = 1 at photon energy E (joule)."""
    omega = E / hbar
    return (omega * 2 * eps2_factor(p2, omega) / (index * c)
            / (4 * pi**2 * a**3 * Ry) / 100)


print("GaAs, rough low-temperature model parameters")
print(f"gap {gap_eV:.2f} eV; electron mass {me:.3f} m0")
print(f"Luttinger parameters {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"permittivity: static {eps_s:.1f}, high-frequency {eps_inf:.1f}")
print(f"index {index:.1f}; Kane energy {kane_eV:.0f} eV; LO {lo_meV:.0f} meV")
print(f"mean hole mass {mh:.4f} m0; reduced mass {mu:.4f} m0")
print(f"J=3/2 share of Kane strength {share:.4f}")
print(f"exciton Rydberg {Ry_meV:.3f} meV; Bohr radius {a*1e9:.2f} nm")
for n in (1, 2, 3):
    En = gap - Ry / n**2
    area = alpha_scale(En) * 4 * pi / n**3 * Ry_meV
    print(f"n={n}: {En/e:.5f} eV; line area {area:.4g} meV/cm")
E1 = gap - Ry
print(f"1s wavelength {const.h*c/E1*1e9:.2f} nm")
for above in (0.0, 5.0, 20.0, 50.0):
    x = above / Ry_meV
    scale = alpha_scale(gap + above * meV)
    print(f"gap+{above:.0f} meV: free {scale*np.sqrt(x):.0f} /cm, "
          f"Coulomb {scale*continuum(x):.0f} /cm")
print(f"dimensionless edge: integrated {edge_ode:.4f}, 2pi {2*pi:.4f}")
print(f"smeared sphere at gap: Coulomb {edge_box:.3f}, free {edge_free:.3f}")
print(f"excess over free at x=100: {excess_ode:.4f}; pi {pi:.4f}")
print(f"1s contact density from mixed pairs {contact:.5f} /a^3")

# ---- Phonon broadening: golden rule against the compact rate formula ----
w_lo = lo_meV * meV / hbar
N300 = 1 / np.expm1(lo_meV * meV / (kB * 300))
inverse_eps = 1 / eps_inf - 1 / eps_s


def phonon_width(mass):
    alpha_F = (e**2 / (4 * pi * eps0 * hbar) * inverse_eps
               * np.sqrt(mass * m0 / (2 * hbar * w_lo)))
    return 2 * alpha_F * hbar * w_lo * N300, alpha_F


def golden_width(mass):
    q0 = np.sqrt(2 * mass * m0 * w_lo / hbar)
    q = np.linspace(0.8, 1.2, 20001) * q0
    coupling = e**2 * hbar * w_lo * inverse_eps / (2 * eps0 * q**2)
    delta = gauss(hbar**2 * q**2 / (2 * mass * m0) - hbar * w_lo,
                  0.01 * hbar * w_lo)
    return 2 * pi * N300 * trapezoid(q**2 / (2 * pi**2) * coupling * delta, q)


for mass in (me, mh):
    assert abs(golden_width(mass) / phonon_width(mass)[0] - 1) < 2e-3
width_e, aF_e = phonon_width(me)
width_h, aF_h = phonon_width(mh)
fwhm300 = (width_e + width_h) / meV
to_sigma = 1 / np.sqrt(8 * np.log(2))


def has_maximum(sigma):
    return np.diff(smeared(np.linspace(-4, 8, 241), sigma)).min() < -1e-6


lo_s, hi_s = 0.3, 3.0
assert has_maximum(lo_s) and not has_maximum(hi_s)
for _ in range(16):
    mid = (lo_s + hi_s) / 2
    lo_s, hi_s = (mid, hi_s) if has_maximum(mid) else (lo_s, mid)
print(f"LO occupation at 300 K {N300:.3f}")
print(f"Froehlich constants: electron {aF_e:.4f}, hole {aF_h:.4f}")
print(f"300 K phonon widths: electron {width_e/meV:.2f}, "
      f"hole {width_h/meV:.2f} meV")
print(f"1s maximum vanishes at FWHM {lo_s/to_sigma*Ry_meV:.1f} meV")
for name, fwhm in (("chosen", 1.0), ("300 K phonon", fwhm300)):
    s_width = fwhm * to_sigma / Ry_meV
    x = np.linspace(-2, 0.5, 501)
    spectrum = alpha_scale(gap + x * Ry) * smeared(x, s_width)
    top = np.argmax(spectrum)
    at_gap = alpha_scale(gap) * smeared(0.0, s_width)[0]
    print(f"{name} FWHM {fwhm:.2f} meV (gap held at {gap_eV:.2f} eV):")
    print(f"  peak {spectrum[top]:.0f} /cm at gap{x[top]*Ry_meV:+.2f} meV; "
          f"at gap {at_gap:.0f} /cm")

# ---- Electric field and free-carrier screening ----
F_test = 1e6  # V/m, equal to 10 kV/cm
print(f"field {F_test/1e5:.0f} kV/cm: drop over a {e*F_test*a/meV:.1f} meV")
print(f"field with drop R over a: {Ry/(e*a)/1e5:.2f} kV/cm")


def zero_energy_slope(q):
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-q * r) / r * y[0]],
                    (r0, 60), [r0 - r0**2, 1 - 2 * r0], method='DOP853',
                    rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


q_crit = brentq(zero_energy_slope, 0.9, 1.6, xtol=1e-7)
r = 0.05 * np.arange(1, 2000)
for factor, bound in ((0.9, True), (1.1, False)):
    diag = 2 / 0.05**2 - 2 * np.exp(-factor * q_crit * r) / r
    low = eigh_tridiagonal(diag, -np.ones(len(r) - 1) / 0.05**2,
                           eigvals_only=True, select='i', select_range=(0, 0))
    assert (low[0] < 0) == bound
print(f"last bound state lost at a/Debye length = {q_crit:.4f}")
for T in (10, 300):
    density = eps0 * eps_s * kB * T * (q_crit / a) ** 2 / (2 * e**2)
    Nc = 2 * (me * m0 * kB * T / (2 * pi * hbar**2)) ** 1.5
    print(f"{T} K: pair density {density/1e6:.2e} /cm3; "
          f"ratio to Nc {density/Nc:.2f}")

# ---- Valence anisotropy, lattice screening, polariton splitting ----
spread = [rydberg(1 / (1 / me + g1 + s * 2 * g), eps_s) / meV
          for g in (g2, g3) for s in (-1, 1)]
print(f"R from separate hole masses: {min(spread):.2f} to {max(spread):.2f} meV")
print(f"R without lattice screening: {rydberg(mu, eps_inf)/meV:.2f} meV")
area_eps2 = 2 * eps2_factor(p2, E1 / hbar) / (pi * a**3)
split = area_eps2 / (pi * index**2)
s_line = split / 40
E_grid = E1 + np.linspace(-8, 8, 4001) * s_line
E_long = E1 + split
line = area_eps2 * gauss(E_grid - E1, s_line)
eps1_line = 2 / pi * trapezoid(E_grid * line / (E_grid**2 - E_long**2), E_grid)
assert abs(eps1_line / index**2 + 1) < 5e-3
print(f"1s area of eps2 {area_eps2/meV:.3f} meV")
print(f"longitudinal-transverse splitting {split/meV:.4f} meV")
print(f"nonparabolicity scale at gap+50 meV: {0.050/gap_eV*100:.1f} percent")
print("all assertions hold")
```

Output:

```
GaAs, rough low-temperature model parameters
gap 1.52 eV; electron mass 0.067 m0
Luttinger parameters 7.0, 2.1, 2.9
permittivity: static 12.5, high-frequency 10.6
index 3.6; Kane energy 25 eV; LO 36 meV
mean hole mass 0.1429 m0; reduced mass 0.0456 m0
J=3/2 share of Kane strength 0.6667
exciton Rydberg 3.971 meV; Bohr radius 14.50 nm
n=1: 1.51603 eV; line area 6.995e+04 meV/cm
n=2: 1.51901 eV; line area 8727 meV/cm
n=3: 1.51956 eV; line area 2585 meV/cm
1s wavelength 817.82 nm
gap+0 meV: free 0 /cm, Coulomb 8784 /cm
gap+5 meV: free 1563 /cm, Coulomb 8787 /cm
gap+20 meV: free 3096 /cm, Coulomb 9231 /cm
gap+50 meV: free 4802 /cm, Coulomb 10248 /cm
dimensionless edge: integrated 6.2832, 2pi 6.2832
smeared sphere at gap: Coulomb 6.408, free 0.159
excess over free at x=100: 3.4684; pi 3.1416
1s contact density from mixed pairs 0.31827 /a^3
LO occupation at 300 K 0.331
Froehlich constants: electron 0.0722, hole 0.1054
300 K phonon widths: electron 1.72, hole 2.51 meV
1s maximum vanishes at FWHM 17.0 meV
chosen FWHM 1.00 meV (gap held at 1.52 eV):
  peak 65714 /cm at gap-3.97 meV; at gap 8750 /cm
300 K phonon FWHM 4.23 meV (gap held at 1.52 eV):
  peak 16382 /cm at gap-3.79 meV; at gap 8571 /cm
field 10 kV/cm: drop over a 14.5 meV
field with drop R over a: 2.74 kV/cm
last bound state lost at a/Debye length = 1.1906
10 K: pair density 2.01e+15 /cm3; ratio to Nc 0.76
300 K: pair density 6.02e+16 /cm3; ratio to Nc 0.14
R from separate hole masses: 3.14 to 5.40 meV
R without lattice screening: 5.52 meV
1s area of eps2 3.278 meV
longitudinal-transverse splitting 0.0805 meV
nonparabolicity scale at gap+50 meV: 3.3 percent
all assertions hold
```
